# Why averaging disordered metal rings removes h/e but preserves h/2e oscillations: a program that tests the result

```python
"""Why averaging disordered rings removes h/e but keeps h/2e oscillations.

Result under test: with random arm phases the mean transmission T(phi),
phi = 2 pi Flux/(h/e), keeps only even harmonics. The cos(2 phi) term survives
because a closed path and its time reverse have equal disorder phases.
Lattice model: a ring WIDTH sites wide, hopping -1, random site energies, and
two contact columns, each site of which has its own lead of coupling GAMMA.
S = 1 - i GAMMA G is the scattering matrix. wire_field is the flux phase per
lattice cell inside the metal; the flux of the hole is referred to mid-width.
Diffusive model: P solves (-d2/dx2 + 1/L^2) P = delta on a ring, alone or
with two wires of finite length whose far ends are closed.
"""
import numpy as np
from scipy import constants as const

rng = np.random.default_rng(20)
WIDTH, UPPER, LOWER = 4, 18, 22
COLUMNS = UPPER + LOWER + 2
ENERGY, GAMMA, DISORDER, WIRE_FIELD = 0.2, 0.3, 2.0, 0.3
NFLUX, NRINGS = 16, 3000
fluxes = 2 * np.pi * np.arange(NFLUX) / NFLUX
RUNG = -(np.eye(WIDTH, k=1) + np.eye(WIDTH, k=-1))
ROWS = np.arange(WIDTH) - (WIDTH - 1) / 2
EYE = np.eye(WIDTH)


def forward_hop(wire_field):
    return -np.diag(np.exp(1j * wire_field * ROWS))


def arm_self_energy(site_energy, wire_field):
    """Effective coupling of the two contact columns through one arm."""
    count, size = site_energy.shape
    hop = forward_hop(wire_field)
    back = hop.conj()
    ham = np.zeros((size, size), complex)
    for start in range(0, size, WIDTH):
        here = slice(start, start + WIDTH)
        ham[here, here] = RUNG
        if start + WIDTH < size:
            after = slice(start + WIDTH, start + 2 * WIDTH)
            ham[after, here] = hop
            ham[here, after] = back
    matrix = np.repeat((ENERGY * np.eye(size) - ham)[None], count, axis=0)
    index = np.arange(size)
    matrix[:, index, index] -= site_energy
    source = np.zeros((size, 2 * WIDTH), complex)
    source[:WIDTH, :WIDTH] = hop
    source[-WIDTH:, WIDTH:] = back
    source = np.repeat(source[None], count, axis=0)
    wave = np.linalg.solve(matrix, source)
    first, last = wave[:, :WIDTH], wave[:, -WIDTH:]
    return (back @ first[:, :, :WIDTH], back @ first[:, :, WIDTH:],
            hop @ last[:, :, :WIDTH], hop @ last[:, :, WIDTH:])


def scattering(site_energy, wire_field):
    """S for all fluxes; site_energy has shape (rings, COLUMNS*WIDTH)."""
    count = len(site_energy)
    right = WIDTH * (1 + UPPER)
    up = arm_self_energy(site_energy[:, WIDTH:right], wire_field)
    low = arm_self_energy(site_energy[:, right + WIDTH:], wire_field)
    left_e = site_energy[:, :WIDTH]
    right_e = site_energy[:, right:right + WIDTH]
    base = (ENERGY + 0.5j * GAMMA) * EYE - RUNG
    inverse_g = np.zeros((count, 2 * WIDTH, 2 * WIDTH), complex)
    inverse_g[:, :WIDTH, :WIDTH] = (base - left_e[:, :, None] * EYE
                                    - up[0] - low[3])
    inverse_g[:, WIDTH:, WIDTH:] = (base - right_e[:, :, None] * EYE
                                    - up[3] - low[0])
    result = []
    for phi in fluxes:
        phase = np.exp(1j * phi)
        inverse_g[:, WIDTH:, :WIDTH] = -up[2] * phase - low[1]
        inverse_g[:, :WIDTH, WIDTH:] = -up[1] / phase - low[2]
        green = np.linalg.inv(inverse_g)
        result.append(np.eye(2 * WIDTH) - 1j * GAMMA * green)
    return np.array(result)


def ensemble(count, disorder, wire_field):
    parts = []
    for start in range(0, count, 300):
        number = min(300, count - start)
        sites = disorder * (rng.random((number, COLUMNS * WIDTH)) - 0.5)
        parts.append(scattering(sites, wire_field))
    return np.concatenate(parts, axis=1)


def transmission(smat):
    return np.sum(abs(smat[:, :, WIDTH:, :WIDTH])**2, axis=(2, 3))


def harmonics(values):
    return np.fft.fft(values, axis=0) / NFLUX


def rms(values):
    return np.sqrt(np.mean(abs(values)**2))


def full_lattice_transmission(sites, phi, wire_field, flip_one_cut):
    """Whole ring in one matrix, flux spread evenly over all columns."""
    size = COLUMNS * WIDTH
    matrix = np.diag(ENERGY - sites).astype(complex)
    for col in range(COLUMNS):
        here = slice(col * WIDTH, (col + 1) * WIDTH)
        nxt = (col + 1) % COLUMNS
        after = slice(nxt * WIDTH, (nxt + 1) * WIDTH)
        hop = forward_hop(wire_field) * np.exp(1j * phi / COLUMNS)
        if flip_one_cut and col == 5:
            hop = -hop
        matrix[here, here] -= RUNG
        matrix[after, here] -= hop
        matrix[here, after] -= hop.conj().T
    right = WIDTH * (1 + UPPER)
    for start in (0, right):
        here = slice(start, start + WIDTH)
        matrix[here, here] += 0.5j * GAMMA * EYE
    green = np.linalg.solve(matrix, np.eye(size)[:, :WIDTH])
    return GAMMA**2 * np.sum(abs(green[right:right + WIDTH])**2)


# Reduced solution and half-quantum identity against the full lattice.
one_ring = DISORDER * (rng.random((1, COLUMNS * WIDTH)) - 0.5)
reduced = transmission(scattering(one_ring, WIRE_FIELD))[:, 0]
identity_error = 0.0
for k in (0, 3, 6):
    whole = full_lattice_transmission(one_ring[0], fluxes[k],
                                      WIRE_FIELD, False)
    assert abs(whole - reduced[k]) < 1e-8
    shifted = full_lattice_transmission(one_ring[0], fluxes[k] + np.pi,
                                        0.0, False)
    flipped = full_lattice_transmission(one_ring[0], fluxes[k], 0.0, True)
    identity_error = max(identity_error, abs(shifted - flipped))
assert identity_error < 1e-9

# Disordered ensemble without field in the metal.
smat = ensemble(NRINGS, DISORDER, 0.0)
trans = transmission(smat)
reflect = np.sum(abs(smat[:, :, :WIDTH, :WIDTH])**2, axis=(2, 3))
assert np.max(abs(trans + reflect - WIDTH)) < 1e-6
t_harm = harmonics(trans)
assert np.max(abs(t_harm[1].imag)) < 1e-6
a1, a2 = 2 * t_harm[1].real, 2 * t_harm[2].real
a2_error = a2.std() / np.sqrt(NRINGS)
assert abs(a1.mean()) < 0.1 * rms(a1)
assert a2.mean() < -5 * a2_error
groups = a1.reshape(-1, 25).mean(axis=1)
group_ratio = rms(groups) / rms(a1)
assert 0.14 < group_ratio < 0.26

# Phases of paths through the two arms, and of time-reversed closed paths.
t_amp = harmonics(smat[:, :, WIDTH:, :WIDTH])
arm_correlation = (abs(np.mean(t_amp[1] * t_amp[0].conj()))
                   / (rms(t_amp[1]) * rms(t_amp[0])))
assert arm_correlation < 0.1


def closed_paths(matrices):
    same = np.diagonal(matrices[:, :, :WIDTH, :WIDTH], axis1=2, axis2=3)
    amplitude = harmonics(same)
    return same, amplitude[1], amplitude[-1]


def pair_correlation(one, other):
    return abs(np.mean(one * other.conj())) / (rms(one) * rms(other))


same, clockwise, reverse = closed_paths(smat)
assert np.max(abs(clockwise - reverse)) < 1e-6
pair_zero_field = pair_correlation(clockwise, reverse)
mean_phase_share = abs(clockwise.mean()) / rms(clockwise)
assert mean_phase_share < 0.15
retro = 2 * harmonics(np.sum(abs(same)**2, axis=2))[2].real
assert retro.mean() > 5 * retro.std() / np.sqrt(NRINGS)
pair_term = 2 * np.mean(np.sum(abs(clockwise)**2, axis=1))

# Control: field inside the metal breaks time reversal in the arms.
smat_field = ensemble(NRINGS, DISORDER, WIRE_FIELD)
field_harm = 2 * harmonics(transmission(smat_field))
field_a1_rms = rms(field_harm[1])
field_a2_mean = abs(field_harm[2].mean())
_, cw_field, rev_field = closed_paths(smat_field)
pair_in_field = pair_correlation(cw_field, rev_field)
assert field_a2_mean < 0.4 * abs(a2.mean())
assert field_a1_rms > 0.5 * rms(a1)
assert pair_in_field < 0.3

# Control: nearly identical rings keep their h/e oscillation.
alike = 2 * harmonics(transmission(ensemble(300, 0.05, 0.0)))[1].real
alike_share = abs(alike.mean()) / rms(alike)
assert alike_share > 0.6

# Spin weight of a time-reversed pair: mean of Tr(U^2)/2 over random walks.
walks, angle = 20000, 0.3
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
spin = np.repeat(np.eye(2, dtype=complex)[None], walks, axis=0)
spin_weights = {}
for step in range(1, 121):
    axis = rng.normal(size=(walks, 3))
    axis /= np.linalg.norm(axis, axis=1)[:, None]
    turn = (np.cos(angle / 2) * np.eye(2)
            - 1j * np.sin(angle / 2) * np.tensordot(axis, pauli, axes=1))
    spin = turn @ spin
    if step in (20, 120):
        weight = np.mean(np.trace(spin @ spin, axis1=1, axis2=2).real) / 2
        polarization = ((1 + 2 * np.cos(angle)) / 3)**step
        assert abs(weight - (3 * polarization - 1) / 2) < 0.025
        spin_weights[step] = (polarization, weight)

# Copper rings: rough typical inputs, lengths in nm.
diameter, width, height = 400.0, 50.0, 30.0
free_path, coherence, spin_length = 30.0, 1000.0, 500.0
lattice_constant, temperature, chain = 0.361, 1.0, 400
circumference = np.pi * diameter
density = 4 / (lattice_constant * 1e-9)**3
k_fermi = (3 * np.pi**2 * density)**(1 / 3)
v_fermi = const.hbar * k_fermi / const.m_e
diffusion = v_fermi * free_path * 1e-9 / 3
sigma = density * const.e**2 * free_path * 1e-9 / (const.hbar * k_fermi)
sigma_area = sigma * width * height * 1e-18
ring_resistance = circumference * 1e-9 / (4 * sigma_area)
area = np.pi * (diameter * 1e-9)**2 / 4
period_full = const.h / const.e / area
period_half = period_full / 2


def loop_integral(length, ring_nodes, wire_length):
    """h/2e harmonic of the current-weighted integral of 2P, in nm^2."""
    step = circumference / ring_nodes
    lead = int(round(wire_length / step))
    total = ring_nodes + 2 * lead
    bonds = [(i, (i + 1) % ring_nodes, 0.25) for i in range(ring_nodes)]
    for junction, start in ((0, ring_nodes),
                            (ring_nodes // 2, ring_nodes + lead)):
        previous = junction
        for node in range(start, start + lead):
            bonds.append((previous, node, 1.0))
            previous = node
    matrix = np.zeros((total, total), complex)
    weight = np.zeros(total)
    for i, j, share in bonds:
        for node in (i, j):
            matrix[node, node] += 1 / step + step / (2 * length**2)
            weight[node] += share * step / 2
        matrix[i, j] -= 1 / step
        matrix[j, i] -= 1 / step
    answer = 0.0
    for theta in (np.arange(8) + 0.5) * np.pi / 8:
        matrix[0, 1] = -np.exp(1j * theta) / step
        matrix[1, 0] = -np.exp(-1j * theta) / step
        local = np.diagonal(np.linalg.inv(matrix)).real
        answer += 2 / 8 * np.cos(theta) * np.sum(weight * 2 * local)
    return answer


def isolated_formula(length):
    return (circumference / 4 * 2 * length
            * np.exp(-circumference / length))


for length in (coherence, spin_length):
    numeric = loop_integral(length, 120, 0.0)
    assert abs(numeric / isolated_formula(length) - 1) < 2e-3

to_milliohm = 2 * const.e**2 / const.h / sigma_area**2 * 1e-18 * 1e3


def combined_length(*lengths):
    return 1 / np.sqrt(sum(1 / item**2 for item in lengths))


def ring_amplitude(length, nodes):
    """Resistance amplitude in mOhm without and with spin-orbit effect."""
    singlet = loop_integral(length, nodes, 2500.0)
    triplet = loop_integral(combined_length(length, spin_length),
                            nodes, 2500.0)
    return (to_milliohm * singlet,
            to_milliohm * (1.5 * triplet - 0.5 * singlet))


isolated = to_milliohm * isolated_formula(coherence)
no_spin, with_spin = ring_amplitude(coherence, 120)
coarse_no_spin, coarse_with_spin = ring_amplitude(coherence, 60)
mesh_shift = max(abs(coarse_no_spin - no_spin),
                 abs(coarse_with_spin - with_spin))
assert mesh_shift < 0.02 * abs(with_spin)
single_scale = ring_resistance**2 * const.e**2 / const.h * 1e3
chain_residue = single_scale / np.sqrt(chain)

# Field inside the wire at one h/2e period, checked by a strip eigenvalue.
field_length = (np.sqrt(3) * const.hbar
                / (const.e * width * 1e-9 * period_half) * 1e9)
beta = 2 * const.e * period_half * (width * 1e-9)**2 / const.hbar
grid = 100
position = (np.arange(grid) + 0.5) / grid - 0.5
strip = 2 * np.eye(grid) - np.eye(grid, k=1) - np.eye(grid, k=-1)
strip[0, 0] = strip[-1, -1] = 1
strip = strip * grid**2 + np.diag((beta * position)**2)
lowest = np.linalg.eigvalsh(strip)[0]
assert abs(lowest * (field_length / width)**2 - 1) < 2e-3
_, in_field = ring_amplitude(combined_length(coherence, field_length), 60)

thermal_length = np.sqrt(const.hbar * diffusion
                         / (const.k * temperature)) * 1e9
electron_length = (diffusion * const.hbar**2 * sigma_area
                   / (const.e**2 * const.k * temperature))**(1 / 3) * 1e9
phonon_path = 40.0
warm_length = np.sqrt(free_path * phonon_path / 3)
warm_factor = np.exp(-circumference / warm_length)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print(f"lattice: width {WIDTH}, arms {UPPER} and {LOWER} columns, "
      f"{NRINGS} rings")
print(f"energy {ENERGY}, disorder {DISORDER}, contact {GAMMA} (hopping)")
show("half-quantum identity, largest error", identity_error, "e2/h", 2)
show("mean transmission", trans.mean(), "e2/h")
show("h/e amplitude, rms of single rings", rms(a1), "e2/h")
show("h/e amplitude, mean of all rings", a1.mean(), "e2/h", 2)
show("h/e standard error of mean", a1.std() / np.sqrt(NRINGS), "e2/h", 2)
show("h/e rms for 25-ring means / single rings", group_ratio, "", 3)
show("h/2e amplitude, rms of single rings", rms(a2), "e2/h")
show("h/2e amplitude, mean of all rings", a2.mean(), "e2/h", 3)
show("h/2e standard error of mean", a2_error, "e2/h", 2)
show("rings for equal h/e rms and h/2e mean (rough)", (rms(a1) / a2.mean())**2,
     "", 3)
show("correlation of upper and lower paths", arm_correlation, "", 2)
show("correlation of time-reversed loops", pair_zero_field)
show("loop amplitude, |mean|/rms", mean_phase_share, "", 2)
show("same-channel return, mean h/2e term", retro.mean(), "e2/h", 3)
show("part predicted by single-loop pairs", pair_term, "e2/h", 3)
show("field in metal, flux phase per cell", WIRE_FIELD, "rad")
show("field in metal: loop correlation", pair_in_field, "", 2)
show("field in metal: h/e rms", field_a1_rms, "e2/h", 3)
show("field in metal: |mean h/2e|", field_a2_mean, "e2/h", 2)
show("nearly identical rings: h/e |mean|/rms", alike_share, "", 3)
for step, (polarization, weight) in spin_weights.items():
    print(f"spin polarization {polarization:.3f}: pair weight {weight:.3f}")
print(f"Cu ring: diameter {diameter:g} nm, wire {width:g} x {height:g} nm")
print(f"elastic path {free_path:g} nm, coherence length {coherence:g} nm")
print(f"spin length {spin_length:g} nm, temperature {temperature:g} K")
show("circumference", circumference, "nm")
show("Fermi wavelength", 2 * np.pi / k_fermi * 1e9, "nm", 3)
show("k_F times elastic path", k_fermi * free_path * 1e-9, "", 3)
show("diffusion constant", diffusion * 1e4, "cm2/s", 3)
show("resistivity", 1e8 / sigma, "uOhm cm", 3)
show("ring resistance", ring_resistance, "Ohm", 3)
show("h/e field period", period_full * 1e3, "mT", 3)
show("h/2e field period", period_half * 1e3, "mT", 3)
show("loop factor exp(-C/L)", np.exp(-circumference / coherence), "", 3)
show("h/2e per ring, isolated, no spin-orbit", isolated, "mOhm", 3)
show("h/2e per ring, closed wires, no spin-orbit", no_spin, "mOhm", 3)
show("h/2e per ring, closed wires and spin-orbit", with_spin, "mOhm", 3)
show("largest shift on halving mesh density", mesh_shift, "mOhm", 2)
show("h/e scale of one ring (e2/h assumed)", single_scale, "mOhm", 3)
show(f"h/e scale per ring in chain of {chain}", chain_residue, "mOhm", 2)
show("field length at one h/2e period", field_length, "nm", 3)
show("h/2e per ring with that field in metal", in_field, "mOhm", 3)
show("thermal length", thermal_length, "nm", 3)
show("electron-electron dephasing length scale", electron_length, "nm", 2)
show("phonon path near 350 K (rough upper value)", phonon_path, "nm", 2)
show("coherence length near 350 K (upper estimate)", warm_length, "nm", 2)
show("loop factor near 350 K (upper estimate)", warm_factor, "", 1)
print("done: every assertion held")
```

Running it gives:

```
lattice: width 4, arms 18 and 22 columns, 3000 rings
energy 0.2, disorder 2.0, contact 0.3 (hopping)
half-quantum identity, largest error: 2.2e-15 e2/h
mean transmission: 0.4461 e2/h
h/e amplitude, rms of single rings: 0.1779 e2/h
h/e amplitude, mean of all rings: -0.0018 e2/h
h/e standard error of mean: 0.0032 e2/h
h/e rms for 25-ring means / single rings: 0.193
h/2e amplitude, rms of single rings: 0.08343 e2/h
h/2e amplitude, mean of all rings: -0.0178 e2/h
h/2e standard error of mean: 0.0015 e2/h
rings for equal h/e rms and h/2e mean (rough): 99.4
correlation of upper and lower paths: 0.0095
correlation of time-reversed loops: 1
loop amplitude, |mean|/rms: 0.019
same-channel return, mean h/2e term: 0.0256 e2/h
part predicted by single-loop pairs: 0.0377 e2/h
field in metal, flux phase per cell: 0.3 rad
field in metal: loop correlation: 0.0091
field in metal: h/e rms: 0.218 e2/h
field in metal: |mean h/2e|: 0.00027 e2/h
nearly identical rings: h/e |mean|/rms: 0.993
spin polarization 0.546: pair weight 0.323
spin polarization 0.027: pair weight -0.463
Cu ring: diameter 400 nm, wire 50 x 30 nm
elastic path 30 nm, coherence length 1000 nm
spin length 500 nm, temperature 1 K
circumference: 1257 nm
Fermi wavelength: 0.462 nm
k_F times elastic path: 408
diffusion constant: 157 cm2/s
resistivity: 2.19 uOhm cm
ring resistance: 4.59 Ohm
h/e field period: 32.9 mT
h/2e field period: 16.5 mT
loop factor exp(-C/L): 0.285
h/2e per ring, isolated, no spin-orbit: 2.96 mOhm
h/2e per ring, closed wires, no spin-orbit: 3.66 mOhm
h/2e per ring, closed wires and spin-orbit: -1.51 mOhm
largest shift on halving mesh density: 0.0033 mOhm
h/e scale of one ring (e2/h assumed): 0.816 mOhm
h/e scale per ring in chain of 400: 0.041 mOhm
field length at one h/2e period: 1.39e+03 nm
h/2e per ring with that field in metal: -0.687 mOhm
thermal length: 347 nm
electron-electron dephasing length scale: 3.2e+03 nm
phonon path near 350 K (rough upper value): 40 nm
coherence length near 350 K (upper estimate): 20 nm
loop factor near 350 K (upper estimate): 5e-28
done: every assertion held
```
